# Raman and infrared mode counting in monoclinic hafnia: verification in Python

```python
"""
Result under test: monoclinic HfO2 (P2_1/c, 12 atoms per cell, all in general
positions) has zone-centre optical modes 9Ag + 9Bg + 8Au + 7Bu, so that
18 are Raman active and 15 are infrared active.

Road A: characters of the displacement representation.
Road B: diagonalize a spring-model dynamical matrix, displace the atoms along
each eigenvector, and count nonzero dipole and polarizability derivatives.

Symbols: cell = rows are lattice vectors (nm); frac = fractional positions;
W, t = rotation and translation of a space-group operation (fractional axes);
D = dynamical matrix (s^-2); q = wavevector (nm^-1); g/u = even/odd parity.
Cartesian y is the monoclinic b axis. Spring, charge and polarizability
parameters are round model values, not fitted material data.
"""
import numpy as np
from scipy import constants as sc

IRREPS = ["Ag", "Au", "Bg", "Bu"]
# Columns: identity, twofold axis, inversion, mirror.
TABLE = np.array([[1, 1, 1, 1], [1, 1, -1, -1],
                  [1, -1, 1, -1], [1, -1, -1, 1]])


def operation(diagonal, translation):
    return np.diag(diagonal).astype(float), np.array(translation, float)


P21C = [operation((1, 1, 1), (0, 0, 0)),
        operation((-1, 1, -1), (0, .5, .5)),
        operation((-1, -1, -1), (0, 0, 0)),
        operation((1, -1, 1), (0, .5, .5))]
PCA21 = [operation((1, 1, 1), (0, 0, 0)),
         operation((-1, -1, 1), (0, 0, .5)),
         operation((1, -1, 1), (.5, 0, 0)),
         operation((-1, 1, 1), (.5, 0, .5))]


def same_site(f1, f2):
    difference = f1 - f2
    return np.allclose(difference, np.round(difference), atol=1e-8)


def build_crystal(sites, ops):
    frac, species = [], []
    for name, position in sites:
        orbit = []
        for W, t in ops:
            image = (W @ np.array(position) + t) % 1.0
            if not any(same_site(image, old) for old in orbit):
                orbit.append(image)
        frac.extend(orbit)
        species.extend([name] * len(orbit))
    return np.array(frac), np.array(species)


def representation(cell, ops, frac, species):
    """Cartesian rotations and their action on all atomic displacements."""
    rotations, matrices = [], []
    n = len(frac)
    for W, t in ops:
        R = cell.T @ W @ np.linalg.inv(cell.T)
        G = np.zeros((3 * n, 3 * n))
        for i in range(n):
            image = W @ frac[i] + t
            targets = [j for j in range(n) if species[j] == species[i]
                       and same_site(image, frac[j])]
            assert len(targets) == 1
            j = targets[0]
            G[3*j:3*j+3, 3*i:3*i+3] = R
        rotations.append(R)
        matrices.append(G)
    return rotations, matrices


def character_count(rotations, matrices):
    total = np.array([np.trace(G) for G in matrices])
    vector = np.array([np.trace(R) for R in rotations])
    square = np.array([(np.trace(R)**2 + np.trace(R @ R)) / 2
                       for R in rotations])
    n_total, n_vector, n_square = [
        np.rint(TABLE @ x / 4).astype(int) for x in (total, vector, square)]
    assert np.allclose(TABLE @ total / 4, n_total)
    optical = n_total - n_vector
    return dict(total=total, vector=vector, square=square, n_total=n_total,
                n_vector=n_vector, n_square=n_square, optical=optical,
                raman=int(optical[n_square > 0].sum()),
                infrared=int(optical[n_vector > 0].sum()))


# Rough, rounded structure typical of monoclinic hafnia.
a, b, c, beta = 0.512, 0.517, 0.530, 99.2
angle = np.radians(beta)
cell = np.array([[a, 0, 0], [0, b, 0],
                 [c * np.cos(angle), 0, c * np.sin(angle)]])
sites = [("Hf", (0.276, 0.040, 0.208)),
         ("O", (0.070, 0.332, 0.345)),
         ("O", (0.450, 0.757, 0.479))]
frac, species = build_crystal(sites, P21C)
n_atoms = len(frac)
volume = np.linalg.det(cell)
rotations, matrices = representation(cell, P21C, frac, species)
count = character_count(rotations, matrices)
for R in rotations:
    assert np.allclose(R @ R.T, np.eye(3), atol=1e-12)
assert np.allclose(matrices[1] @ matrices[2], matrices[3], atol=1e-12)
assert n_atoms == 12
assert np.allclose(count["total"], [36, 0, 0, 0], atol=1e-10)
assert list(count["optical"]) == [9, 8, 9, 7]
assert (count["raman"], count["infrared"]) == (18, 15)

# Contrasts: a special site, and a polar group without inversion.
special_sites = [("Hf", (0, 0, 0)), sites[1]]
special = character_count(*representation(
    cell, P21C, *build_crystal(special_sites, P21C)))
polar = character_count(*representation(
    np.eye(3), PCA21, *build_crystal(sites, PCA21)))
assert (special["raman"], special["infrared"]) == (6, 9)
assert (polar["raman"], polar["infrared"]) == (33, 24)

# Central springs: strength (N/m) at a reference length (nm), falling as r^-6.
spring = {"HfO": (150.0, 0.21), "OO": (20.0, 0.28), "HfHf": (20.0, 0.34)}
cutoff, bond_cutoff = 0.40, 0.25
mass_u = np.where(species == "Hf", 178.49, 15.999)
mass = mass_u * sc.atomic_mass
charge = np.where(species == "Hf", 5.0, -2.5)
positions = frac @ cell
pairs, bonds = [], []
shifts = np.array([(i, j, k) for i in range(-2, 3)
                   for j in range(-2, 3) for k in range(-2, 3)])
for i in range(n_atoms):
    for j in range(n_atoms):
        for shift in shifts:
            d = positions[j] + shift @ cell - positions[i]
            r = np.linalg.norm(d)
            if 1e-8 < r < cutoff:
                key = "".join(sorted((species[i], species[j])))
                strength, reference = spring[key]
                pairs.append((i, j, d, strength * (reference / r)**6))
                if species[i] == "Hf" and species[j] == "O" \
                        and r < bond_cutoff:
                    bonds.append((i, j, d))


def dynamical_matrix(q):
    D = np.zeros((3 * n_atoms, 3 * n_atoms), complex)
    for i, j, d, k in pairs:
        block = k * np.outer(d, d) / (d @ d)
        D[3*i:3*i+3, 3*i:3*i+3] += block / mass[i]
        D[3*i:3*i+3, 3*j:3*j+3] -= (
            block * np.exp(1j * (q @ d)) / np.sqrt(mass[i] * mass[j]))
    assert np.allclose(D, D.conj().T, atol=1e-11 * np.abs(D).max())
    return D


def wavenumbers(eigenvalues):
    return (np.sign(eigenvalues) * np.sqrt(np.abs(eigenvalues))
            / (2 * np.pi * sc.c * 100))


def optical_modes(D):
    values, vectors = np.linalg.eigh(D)
    frequencies = wavenumbers(values)
    assert np.max(np.abs(frequencies[:3])) < 0.01
    assert frequencies[3] > 1.0
    labels = []
    for e in vectors[:, 3:].T:
        signs = np.array([e @ G @ e for G in matrices])
        matches = np.where(np.max(np.abs(TABLE - signs), axis=1) < 1e-5)[0]
        assert len(matches) == 1
        labels.append(IRREPS[matches[0]])
    return frequencies, vectors, np.array(labels)


D0 = dynamical_matrix(np.zeros(3)).real
for G in matrices:
    assert np.allclose(G @ D0 @ G.T, D0, atol=1e-10 * np.abs(D0).max())
frequency, vectors, labels = optical_modes(D0)
optical_frequency = frequency[3:]
assert [int(np.sum(labels == x)) for x in IRREPS] == list(count["optical"])

bond_i = np.array([x[0] for x in bonds])
bond_j = np.array([x[1] for x in bonds])
bond_d = np.array([x[2] for x in bonds])
bond_length = np.linalg.norm(bond_d, axis=1)
coordination = np.bincount(bond_i, minlength=n_atoms)[species == "Hf"]
assert np.all(coordination == 7)


def polarizability(u):
    """Bond sum; perpendicular response is half the parallel response."""
    d = bond_d + u[bond_j] - u[bond_i]
    r = np.linalg.norm(d, axis=1)
    n = d / r[:, None]
    tensor = 0.5 * np.eye(3) + 0.5 * n[:, :, None] * n[:, None, :]
    return np.sum((r / 0.21)[:, None, None]**4 * tensor, axis=0)


step = 1e-4
dipoles, tensors = [], []
for e in vectors.T:
    u = e.reshape(n_atoms, 3) / np.sqrt(mass_u)[:, None]
    dipoles.append(charge @ u)
    tensors.append((polarizability(step * u) - polarizability(-step * u))
                   / (2 * step))
dipoles, tensors = np.array(dipoles), np.array(tensors)
infrared = np.sum(dipoles**2, axis=1)
mean = np.trace(tensors, axis1=1, axis2=2) / 3
deviator = tensors - mean[:, None, None] * np.eye(3)
raman = 45 * mean**2 + 7 * 1.5 * np.sum(deviator**2, axis=(1, 2))
infrared /= infrared.max()
raman /= raman.max()
threshold = 1e-12
ir_active, raman_active = infrared > threshold, raman > threshold
assert ir_active.sum() == count["infrared"]
assert raman_active.sum() == count["raman"]
assert not np.any(ir_active & raman_active)
assert np.all((ir_active | raman_active)[3:])
dipole_scale, tensor_scale = np.abs(dipoles).max(), np.abs(tensors).max()
for label, p, alpha in zip(labels, dipoles[3:], tensors[3:]):
    if label == "Au":
        assert max(abs(p[0]), abs(p[2])) < 1e-8 * dipole_scale
    if label == "Bu":
        assert abs(p[1]) < 1e-8 * dipole_scale
    if label == "Ag":
        assert max(abs(alpha[0, 1]), abs(alpha[1, 2])) < 1e-8 * tensor_scale
    if label == "Bg":
        forbidden = [alpha[0, 0], alpha[1, 1], alpha[2, 2], alpha[0, 2]]
        assert np.max(np.abs(forbidden)) < 1e-8 * tensor_scale

# Macroscopic field for longitudinal modes.
refractive_index = 2.1
epsilon = refractive_index**2


def longitudinal_shift(direction, label):
    w = (charge / np.sqrt(mass))[:, None] * np.array(direction)
    w = w.ravel()
    factor = sc.e**2 / (sc.epsilon_0 * epsilon * volume * 1e-27)
    shifted, _, new_labels = optical_modes(D0 + factor * np.outer(w, w))
    shifted = shifted[3:]
    for even in ("Ag", "Bg"):
        assert np.allclose(shifted[new_labels == even],
                           optical_frequency[labels == even], atol=1e-6)
    return np.max(shifted[new_labels == label]
                  - optical_frequency[labels == label])


shift_au = longitudinal_shift((0, 1, 0), "Au")
shift_bu = longitudinal_shift((1, 0, 0), "Bu")

# Finite wavevector, taken along Cartesian z (normal to a and b).
laser, grain = 532.0, 10.0
q_photon = 4 * np.pi * refractive_index / laser
q_grain = np.pi / grain


def finite_q_effect(q):
    values, modes = np.linalg.eigh(dynamical_matrix(np.array([0, 0, q])))
    shift = np.max(np.abs(wavenumbers(values)[3:] - optical_frequency))
    parity = np.array([(e.conj() @ matrices[2] @ e).real
                       for e in modes[:, 3:].T])
    return shift, np.max((1 - np.abs(parity)) / 2)


photon_shift, photon_mix = finite_q_effect(q_photon)
grain_shift, grain_mix = finite_q_effect(q_grain)
even = np.isin(labels, ["Ag", "Bg"])
gap_gu = np.min(np.abs(optical_frequency[even][:, None]
                       - optical_frequency[~even][None, :]))

# Overlap, weak modes, and thermal motion from zone-centre optical modes.
linewidth, temperature = 10.0, 300.0
raman_gaps = np.diff(optical_frequency[even])
resolved = 1 + int(np.sum(raman_gaps >= linewidth))
omega = optical_frequency * 2 * np.pi * sc.c * 100
coth = 1 / np.tanh(sc.hbar * omega / (2 * sc.k * temperature))
weights = np.sum(vectors[:, 3:].reshape(n_atoms, 3, -1)**2, axis=1)
square_u = (weights * (sc.hbar * coth / (2 * omega))[None, :]).sum(1) / mass
rms_oxygen = np.sqrt(np.mean(square_u[species == "O"])) * 1e9


def integers(values):
    return " ".join(str(int(round(x))) for x in values)


print(f"Rough cell a, b, c: {a:.3f} {b:.3f} {c:.3f} nm")
print(f"Rough angle beta: {beta:.1f} degrees")
print(f"Cell volume: {volume:.4f} nm^3")
for name, site in zip(("Hf", "O1", "O2"), sites):
    print(f"{name} rough fractional position:", *site[1])
print(f"Atoms, total modes: {n_atoms}, {3*n_atoms}")
print("Character order: E, C2, inversion, mirror")
print("Displacement characters:", integers(count["total"]))
print("Vector characters:", integers(count["vector"]))
print("Symmetric-square characters:", integers(count["square"]))
print("Irrep order:", *IRREPS)
print("All-mode multiplicities:", *count["n_total"])
print("Acoustic multiplicities:", *count["n_vector"])
print("Symmetric-square multiplicities:", *count["n_square"])
print("Optical multiplicities:", *count["optical"])
print(f"Character count Raman, IR: {count['raman']}, {count['infrared']}")
print(f"Response count Raman, IR: {raman_active.sum()}, {ir_active.sum()}")
print(f"Hf on inversion centre Raman, IR: "
      f"{special['raman']}, {special['infrared']}")
print(f"Polar Pca2_1 Raman, IR: {polar['raman']}, {polar['infrared']}")
for key, (strength, reference) in spring.items():
    print(f"{key} spring: {strength:.0f} N/m at {reference:.2f} nm")
print(f"Spring cutoff: {cutoff:.2f} nm")
print(f"Model charges Hf, O: {charge[0]:.1f}, {charge[-1]:.1f} e")
print(f"Hf coordination: {coordination[0]}")
print(f"Mean Hf-O bond: {bond_length.mean():.4f} nm")
for label in IRREPS:
    values = optical_frequency[labels == label]
    print(f"{label} model (cm^-1):", *[f"{x:.1f}" for x in values])
print(f"Weakest allowed relative Raman: {raman[raman_active].min():.2e}")
print(f"Largest forbidden relative Raman: {raman[~raman_active].max():.1e}")
print(f"Weakest allowed relative IR: {infrared[ir_active].min():.2e}")
print(f"Largest forbidden relative IR: {infrared[~ir_active].max():.1e}")
print(f"Raman modes above 1% of strongest: {np.sum(raman > 0.01)}")
print(f"IR modes above 1% of strongest: {np.sum(infrared > 0.01)}")
print(f"Rough refractive index: {refractive_index:.1f}")
print(f"Largest longitudinal shift Au: {shift_au:.1f} cm^-1")
print(f"Largest longitudinal shift Bu: {shift_bu:.1f} cm^-1")
print(f"Laser wavelength: {laser:.0f} nm; grain size: {grain:.0f} nm")
print(f"q for photon, grain: {q_photon:.4f}, {q_grain:.4f} nm^-1")
print(f"Largest photon-q shift: {photon_shift:.4f} cm^-1")
print(f"Largest photon-q wrong-parity weight: {photon_mix:.2e}")
print(f"Largest grain-q shift: {grain_shift:.3f} cm^-1")
print(f"Largest grain-q wrong-parity weight: {grain_mix:.2e}")
print(f"Smallest g-u frequency gap: {gap_gu:.3f} cm^-1")
print(f"Rough Raman linewidth: {linewidth:.0f} cm^-1")
print(f"Smallest Raman line gap: {raman_gaps.min():.2f} cm^-1")
print(f"Raman groups separated by a linewidth: {resolved}")
print(f"Temperature: {temperature:.0f} K")
print(f"Oxygen rms displacement (3D): {rms_oxygen:.4f} nm")
print(f"Oxygen rms / mean bond: {rms_oxygen/bond_length.mean():.4f}")
print("all assertions hold")
```

Running it gives:

```
Rough cell a, b, c: 0.512 0.517 0.530 nm
Rough angle beta: 99.2 degrees
Cell volume: 0.1385 nm^3
Hf rough fractional position: 0.276 0.04 0.208
O1 rough fractional position: 0.07 0.332 0.345
O2 rough fractional position: 0.45 0.757 0.479
Atoms, total modes: 12, 36
Character order: E, C2, inversion, mirror
Displacement characters: 36 0 0 0
Vector characters: 3 -1 -3 1
Symmetric-square characters: 6 2 6 2
Irrep order: Ag Au Bg Bu
All-mode multiplicities: 9 9 9 9
Acoustic multiplicities: 0 1 0 2
Symmetric-square multiplicities: 4 0 2 0
Optical multiplicities: 9 8 9 7
Character count Raman, IR: 18, 15
Response count Raman, IR: 18, 15
Hf on inversion centre Raman, IR: 6, 9
Polar Pca2_1 Raman, IR: 33, 24
HfO spring: 150 N/m at 0.21 nm
OO spring: 20 N/m at 0.28 nm
HfHf spring: 20 N/m at 0.34 nm
Spring cutoff: 0.40 nm
Model charges Hf, O: 5.0, -2.5 e
Hf coordination: 7
Mean Hf-O bond: 0.2146 nm
Ag model (cm^-1): 121.9 128.8 202.4 228.9 440.1 447.8 514.0 590.1 677.6
Au model (cm^-1): 134.2 152.8 255.8 426.7 484.1 543.5 585.6 640.0
Bg model (cm^-1): 130.9 147.4 190.6 322.6 459.5 530.7 553.8 605.0 700.5
Bu model (cm^-1): 197.3 263.9 408.0 441.3 497.5 526.0 663.3
Weakest allowed relative Raman: 6.71e-05
Largest forbidden relative Raman: 5.5e-23
Weakest allowed relative IR: 5.35e-04
Largest forbidden relative IR: 2.4e-27
Raman modes above 1% of strongest: 10
IR modes above 1% of strongest: 13
Rough refractive index: 2.1
Largest longitudinal shift Au: 109.9 cm^-1
Largest longitudinal shift Bu: 92.8 cm^-1
Laser wavelength: 532 nm; grain size: 10 nm
q for photon, grain: 0.0496, 0.3142 nm^-1
Largest photon-q shift: 0.0081 cm^-1
Largest photon-q wrong-parity weight: 4.16e-03
Largest grain-q shift: 0.295 cm^-1
Largest grain-q wrong-parity weight: 1.08e-01
Smallest g-u frequency gap: 1.182 cm^-1
Rough Raman linewidth: 10 cm^-1
Smallest Raman line gap: 2.07 cm^-1
Raman groups separated by a linewidth: 15
Temperature: 300 K
Oxygen rms displacement (3D): 0.0103 nm
Oxygen rms / mean bond: 0.0478
all assertions hold
```
